# Why an uncorrected edge tilt mimics roughness with Hurst exponent one half: test program

```python
# Result under test: a straight tilt x = s*y in a record of N samples, spacing d,
# length L = N*d, has at harmonics k = 2*pi*m/L the periodogram
#   P = s^2 L d^2 / (4 sin^2(k d/2))  ->  s^2 L / k^2,
# the same power law as self-affine roughness k^-(1+2H) with Hurst exponent H = 1/2.
# P = (d/N)|sum x exp(-iky)|^2 (two-sided, nm^3); mean square = sum(P)/L.
# sigma: rms roughness, C(r): roughness covariance, xi: its length parameter
# (for H = 0.8, C(r) falls to 1/e of C(0) at about 1.4 xi).
import numpy as np
from scipy.linalg import toeplitz, cholesky
from scipy.special import gamma, kv
from scipy.integrate import quad

N, d = 2000, 1.0
L = N * d
angle_deg = 0.5
s = np.tan(np.radians(angle_deg))
sigma, xi, hurst = 1.0, 20.0, 0.8
noise_rms, blur_rms, bow = 0.3, 1.5, 2.0
band_low, band_high = 0.1, 0.5
n_traces = 400

j = np.arange(N)
y = (j - (N - 1) / 2) * d
m = np.arange(1, N // 2)
k = 2 * np.pi * m / L
band = (k >= band_low) & (k <= band_high)


def periodogram(x):
    return d / len(x) * np.abs(np.fft.fft(x, axis=0)) ** 2


def mean_periodogram(cov):
    half = np.fft.fft(cov, axis=0)
    return d * np.real(np.diag(np.fft.ifft(half, axis=1)))


def covariance(r):
    u = np.maximum(np.abs(r), 1e-9) / xi
    return sigma**2 * 2**(1 - hurst) / gamma(hurst) * u**hurst * kv(hurst, u)


def spectrum(q):
    plateau = 2 * np.sqrt(np.pi) * sigma**2 * xi * gamma(hurst + 0.5) / gamma(hurst)
    return plateau * (1 + (q * xi)**2) ** (-(hurst + 0.5))


def fitted_hurst(p):
    slope = np.polyfit(np.log(k[band]), np.log(p[band]), 1)[0]
    return (-slope - 1) / 2


# Tilt: direct transform against the closed form, and its variance
ramp = s * y
tilt = periodogram(ramp)[m]
assert np.allclose(tilt, s**2 * L * d**2 / (4 * np.sin(k * d / 2)**2), rtol=1e-8)
low = k * d < 0.1
assert np.allclose(tilt[low], s**2 * L / k[low]**2, rtol=1e-3)
tilt_variance = np.sum(periodogram(ramp)) / L
assert np.isclose(tilt_variance, s**2 * (L**2 - d**2) / 12, rtol=1e-10)

# Cause: cyclic differences have a flat spectrum set by the closing jump
jump_spectrum = np.abs(np.fft.fft(ramp - np.roll(ramp, 1)))[1:]
assert np.allclose(jump_spectrum, s * L, rtol=1e-8)

# Random-walk twins, from their covariance matrices on a short record
n = 64
t = np.arange(n) * d
D = s**2 * n * d
walk = D * np.minimum.outer(t, t)
bridge = walk - D * np.outer(t, t) / (n * d)
short_tilt = periodogram(s * t)[1:]
assert np.allclose(mean_periodogram(bridge)[1:], short_tilt, rtol=1e-8)
assert np.allclose(mean_periodogram(walk)[1:], 2 * short_tilt, rtol=1e-8)
# A vanishing pseudo-variance means 100 percent scatter of Gaussian ordinates
pseudo = np.abs(np.diag(np.fft.fft2(bridge))) * d / n
relative_pseudo = pseudo[1:n // 2] / mean_periodogram(bridge)[1:n // 2]
assert np.max(relative_pseudo) < 1e-8
bridge_scatter = np.sqrt(1 + np.mean(relative_pseudo**2))

# Exponentially correlated roughness with the same tail amplitude
sigma_equal = np.sqrt(s**2 * L * xi / 2)
lag = np.arange(1, N) * d
i_high = 159
exp_psd = d * sigma_equal**2 * (1 + 2 * np.sum(
    np.exp(-lag / xi) * np.cos(k[i_high] * lag)))
exp_ratio = exp_psd / tilt[i_high]
assert abs(exp_ratio - 1) < 0.02  # remaining plateau term is 1/(k xi)^2

# True roughness: spectrum against the cosine transform of its covariance
i_probe = 95
kp = k[i_probe]
psd_quad = 2 * quad(covariance, 0, 40 * xi, weight='cos', wvar=kp, limit=500)[0]
assert np.isclose(psd_quad, spectrum(kp), rtol=1e-4)

cov = toeplitz(covariance(j * d))
rough = mean_periodogram(cov)[m]
combined = rough + tilt

# Simulated tilted traces: the tail survives ensemble averaging
rng = np.random.default_rng(7)
root = cholesky(cov, lower=True)
roughness = root @ rng.standard_normal((N, n_traces))
simulated = np.mean(periodogram(roughness + ramp[:, None]), axis=1)[m]
sim_ratio = np.mean(simulated[band] / combined[band])
assert abs(sim_ratio - 1) < 0.02

# Least-squares line removal
basis = np.column_stack([np.ones(N) / np.sqrt(N), y / np.linalg.norm(y)])
cb = cov @ basis
cov_flat = cov - basis @ cb.T - cb @ basis.T + basis @ (basis.T @ cb) @ basis.T
flat = mean_periodogram(cov_flat)[m]
one = roughness[:, 0]
res_plain = one - np.polyval(np.polyfit(y, one, 1), y)
tilted = one + ramp
res_tilted = tilted - np.polyval(np.polyfit(y, tilted, 1), y)
assert np.allclose(res_plain, res_tilted, atol=1e-9)
lost_variance = basis[:, 1] @ cov @ basis[:, 1] / N
assert np.isclose(lost_variance, spectrum(0.0) / L, rtol=0.1)  # end terms ~ xi/L

H_tilt = fitted_hurst(tilt)
H_combined = fitted_hurst(combined)
H_simulated = fitted_hurst(simulated)
H_flat = fitted_hurst(flat)
H_model = fitted_hurst(spectrum(k))
assert abs(H_tilt - 0.5) < 0.02
assert abs(H_combined - 0.5) < 0.1
assert abs(H_simulated - H_combined) < 0.03
assert abs(H_flat - H_model) < 0.03 and H_flat > H_combined + 0.05

# Record-length test at one fixed wave number
half = N // 2
m_half = (i_probe + 1) // 2
tilt_length_ratio = tilt[i_probe] / periodogram(ramp[:half])[m_half]
rough_length_ratio = rough[i_probe] / mean_periodogram(cov[:half, :half])[m_half]
assert abs(tilt_length_ratio - 2) < 1e-6
assert abs(rough_length_ratio - 1) < 0.05

# Midway between harmonics the centred tilt nearly disappears
k_mid = 2 * np.pi * 10.5 / L
p_mid = d / N * abs(np.sum(ramp * np.exp(-1j * k_mid * y)))**2
assert np.isclose(p_mid, 4 * s**2 / (L * k_mid**4), rtol=1e-3)
mid_fraction = p_mid / (s**2 * L / k_mid**2)

# Hann taper and image bow
hann = 0.5 * (1 - np.cos(2 * np.pi * j / N))
p_hann = periodogram(ramp * hann)[m] / np.mean(hann**2)
pick = slice(1, 20)
hann_law = s**2 * L / k**2 * 2 / (3 * (m + 0.0)**4 * (1 - 1 / (m + 1e-12)**2 + 1e-30)**2)
assert np.allclose(p_hann[pick], hann_law[pick], rtol=1e-2)
p_bow = periodogram(4 * bow * (y / L)**2)[m]
assert np.allclose(p_bow[pick], 64 * bow**2 / (L**3 * k[pick]**4), rtol=2e-3)

# End leakage of stationary roughness, from the finite-record weight
leak = -2 * d / N * np.sum(np.arange(1, N) * covariance(lag) * np.cos(k[i_high] * lag))
leak_law = 2 * sigma**2 / (L * k[i_high]**2)
assert abs(leak / leak_law - 1) < 0.15  # next terms fall as powers of 1/(k xi)

# Neglected instrument effects
noise_floor = noise_rms**2 * d
blur = np.exp(-(k * blur_rms)**2)
H_full_tilted = fitted_hurst(rough * blur + tilt + noise_floor)
H_full_flat = fitted_hurst(flat * blur + noise_floor)
equal_angle = np.degrees(np.arctan(kp * np.sqrt(spectrum(kp) / L)))


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("record length L", L, "nm")
show("sample spacing", d, "nm")
show("image rotation", angle_deg, "degree")
show("slope s", s)
show("end-to-end rise s*L", s * L, "nm")
show("true rms roughness", sigma, "nm")
show("true correlation length parameter xi", xi, "nm")
show("true Hurst exponent", hurst)
show("tail amplitude s^2*L", s**2 * L, "nm")
show("rms of tilt alone", np.sqrt(tilt_variance), "nm")
show("share of tilt variance in harmonics +1 and -1", 2 * tilt[0] / L / tilt_variance)
show("rms of exponential roughness with same tail, same xi", sigma_equal, "nm")
show("its spectrum / tilt periodogram at k*xi near 10", exp_ratio)
show("relative scatter of Gaussian bridge ordinates", bridge_scatter)
show("probe wave number", kp, "nm^-1")
show("tilt periodogram at probe", tilt[i_probe], "nm^3")
show("true roughness spectrum at probe", spectrum(kp), "nm^3")
show("mean roughness periodogram at probe", rough[i_probe], "nm^3")
show("rotation giving equal tilt and roughness at probe", equal_angle, "degree")
show("fit band lower edge", band_low, "nm^-1")
show("fit band upper edge", band_high, "nm^-1")
show("fitted H, tilt alone", H_tilt)
show("fitted H, roughness plus tilt", H_combined)
show("number of simulated traces", n_traces)
show("fitted H, mean of simulated tilted traces", H_simulated)
show("simulated / predicted mean periodogram in band", sim_ratio)
show("fitted H, line removed", H_flat)
show("fitted H, true spectrum in same band", H_model)
show("real variance lost with fitted slope", 100 * lost_variance / sigma**2, "percent")
show("tilt periodogram ratio, L to L/2, at probe", tilt_length_ratio)
show("roughness periodogram ratio, L to L/2, at probe", rough_length_ratio)
show("tilt between harmonics 10 and 11 / s^2*L/k^2", mid_fraction)
show("Hann-tapered / untapered tilt at harmonic 10", p_hann[9] / tilt[9])
show("edge noise rms", noise_rms, "nm")
show("noise floor", noise_floor, "nm^3")
show("beam blur rms", blur_rms, "nm")
show("blur factor on roughness at probe", blur[i_probe])
show("blur factor on roughness at band top", blur[band][-1])
show("fitted H with noise and blur, tilt left in", H_full_tilted)
show("fitted H with noise and blur, line removed", H_full_flat)
show("wave number of leakage check", k[i_high], "nm^-1")
show("roughness end leakage there", leak, "nm^3")
show("estimate 2*sigma^2/(L*k^2) there", leak_law, "nm^3")
show("tilt periodogram there", tilt[i_high], "nm^3")
show("image bow height", bow, "nm")
show("bow estimate 64*b^2/(L^3*k^4) at probe", 64 * bow**2 / (L**3 * kp**4), "nm^3")
show("relative geometric change 1/cos(angle)-1", 1 / np.cos(np.arctan(s)) - 1)
print("no test failed")
```

Output:

```
record length L: 2000 nm
sample spacing: 1 nm
image rotation: 0.5 degree
slope s: 0.008727
end-to-end rise s*L: 17.45 nm
true rms roughness: 1 nm
true correlation length parameter xi: 20 nm
true Hurst exponent: 0.8
tail amplitude s^2*L: 0.1523 nm
rms of tilt alone: 5.038 nm
share of tilt variance in harmonics +1 and -1: 0.6079
rms of exponential roughness with same tail, same xi: 1.234 nm
its spectrum / tilt periodogram at k*xi near 10: 0.9904
relative scatter of Gaussian bridge ordinates: 1
probe wave number: 0.3016 nm^-1
tilt periodogram at probe: 1.687 nm^3
true roughness spectrum at probe: 0.4933 nm^3
mean roughness periodogram at probe: 0.5056 nm^3
rotation giving equal tilt and roughness at probe: 0.2714 degree
fit band lower edge: 0.1 nm^-1
fit band upper edge: 0.5 nm^-1
fitted H, tilt alone: 0.4937
fitted H, roughness plus tilt: 0.5505
number of simulated traces: 400
fitted H, mean of simulated tilted traces: 0.5508
simulated / predicted mean periodogram in band: 1.006
fitted H, line removed: 0.7272
fitted H, true spectrum in same band: 0.7343
real variance lost with fitted slope: 2.637 percent
tilt periodogram ratio, L to L/2, at probe: 2
roughness periodogram ratio, L to L/2, at probe: 0.9772
tilt between harmonics 10 and 11 / s^2*L/k^2: 0.0009189
Hann-tapered / untapered tilt at harmonic 10: 6.801e-05
edge noise rms: 0.3 nm
noise floor: 0.09 nm^3
beam blur rms: 1.5 nm
blur factor on roughness at probe: 0.8149
blur factor on roughness at band top: 0.5704
fitted H with noise and blur, tilt left in: 0.5393
fitted H with noise and blur, line removed: 0.6749
wave number of leakage check: 0.5027 nm^-1
roughness end leakage there: 0.004226 nm^3
estimate 2*sigma^2/(L*k^2) there: 0.003958 nm^3
tilt periodogram there: 0.6157 nm^3
image bow height: 2 nm
bow estimate 64*b^2/(L^3*k^4) at probe: 3.868e-06 nm^3
relative geometric change 1/cos(angle)-1: 3.808e-05
no test failed
```
